# Purge time and parasitic CVD when ALD pulses overlap

**Question.** A single-wafer showerhead reactor has a gas volume $V$ at total pressure $p$. Precursor A is dosed and then purged for a time $t_p$, after which co-reactant B is dosed for a time $t_d$. How much film grows because A is still present when B arrives, and how long must I purge to keep that growth below a tolerance? How quickly does a blind pore on the wafer empty?

**Conventions.** Time $t=0$ is the end of the A dose, when the partial pressure of A is $P_{A0}$. The throughput $Q$ is a pressure times a volume per time, counted at the chamber temperature, so $Q/p$ is the volume flow leaving the chamber. I hold $p$, $Q$ and the temperature constant throughout, with dosed gas replacing carrier gas. A wall of area $A$ reversibly holds $K_i n_i$ molecules of species $i$ per unit area, where $n_i$ is the gas density. $K_i$ is therefore a length. The parasitic growth rate, as thickness per time, is $kP_AP_B$. $P_B$ without a time argument is the plateau that a long B dose would reach.

**Result to be derived.** With

$$\tau=\frac{pV}{Q},\qquad \tau_i=\tau\left(1+\frac{K_iA}{V}\right),$$

the remnant of A decays as $P_A=P_{A0}e^{-t/\tau_A}$, and the A-to-B transition of each cycle adds the thickness

$$h=kP_{A0}P_B\,\frac{\tau_A^2}{\tau_A+\tau_B}\,e^{-t_p/\tau_A}\left(1-e^{-t_d/\tau_A}\right).$$

A pore of depth $L$, closed at the bottom and with its mouth held at zero density, empties with the slowest time constant $\tau_{pore}=4L^2/(\pi^2D)$.

## Route 1: balances and differential equations

**Chamber.** The gas holds $Vn_A$ molecules of A and the wall holds $K_AAn_A$. The outflow removes $(Q/p)n_A$ per time. During the purge no A enters, so

$$(V+K_AA)\frac{dn_A}{dt}=-\frac{Q}{p}\,n_A .$$

Dividing by $V$ gives $dn_A/dt=-n_A/\tau_A$. Since $P_A\propto n_A$ at constant temperature, $P_A=P_{A0}e^{-t/\tau_A}$.

**The B pulse.** B obeys the same balance with an inlet term. Let $s=t-t_p$. During the dose $dP_B(s)/ds=[P_B-P_B(s)]/\tau_B$, and afterwards the inlet term is zero. Starting from $P_B(0)=0$,

$$P_B(s)=P_B\left(1-e^{-s/\tau_B}\right)\quad(0<s<t_d),$$

$$P_B(s)=P_B\left(1-e^{-t_d/\tau_B}\right)e^{-(s-t_d)/\tau_B}\quad(s>t_d).$$

**Overlap.** I need $h=kP_{A0}e^{-t_p/\tau_A}\int_0^\infty e^{-s/\tau_A}P_B(s)\,ds$. Write $a=e^{-t_d/\tau_A}$, $b=e^{-t_d/\tau_B}$ and $1/\mu=1/\tau_A+1/\tau_B$. The dose contributes

$$P_B\left[\tau_A(1-a)-\mu(1-ab)\right],$$

and the tail after the dose contributes

$$P_B\,\mu\,a(1-b).$$

In the sum the terms in $ab$ cancel, leaving $P_B(\tau_A-\mu)(1-a)$. Because $\mu=\tau_A\tau_B/(\tau_A+\tau_B)$,

$$\tau_A-\mu=\frac{\tau_A^2}{\tau_A+\tau_B},$$

which gives the stated $h$. If B switches on and off as a rectangle, $\tau_B\to0$ and the fraction becomes $\tau_A$:

$$h_{rect}=kP_{A0}P_B\,\tau_A\,e^{-t_p/\tau_A}\left(1-e^{-t_d/\tau_A}\right).$$

**Pore.** Let $x$ run from the closed bottom to the mouth at $x=L$. For a cylinder of diameter $d$ whose sidewall adsorbs with the same $K_A$, the balance per unit length is

$$\left(\frac{\pi d^2}{4}+\pi dK_A\right)\frac{\partial n}{\partial t}=\frac{\pi d^2}{4}D_g\frac{\partial^2n}{\partial x^2}.$$

This is a diffusion equation with $D=D_g/(1+4K_A/d)$, where $D_g$ is the diffusion coefficient without adsorption. Zero flux at $x=0$ and zero density at $x=L$ select the modes $\cos[(2m+1)\pi x/2L]$, with $m=0,1,2,\dots$ Inserting a mode gives the decay rate $(2m+1)^2\pi^2D/(4L^2)$. For a uniformly filled pore, projection onto the modes gives the remaining fraction

$$f(t)=\sum_{m=0}^{\infty}\frac{8}{\pi^2(2m+1)^2}\,e^{-(2m+1)^2t/\tau_{pore}},\qquad \tau_{pore}=\frac{4L^2}{\pi^2D}.$$

The term $m=0$ has a nonzero weight and decays slowest.

## Route 2: counting molecules and their lifetimes

Here I solve no balance equation. I follow single molecules.

**Chamber.** In a mixed volume, a molecule in the gas leaves during $dt$ with probability $dt/\tau$. Its total time in the gas, $G$, is therefore exponentially distributed with mean $\tau$. While in the gas it sticks at a rate $\alpha$, and each stay on the wall is exponential with mean $1/\beta$. Equilibrium between wall and gas requires $\alpha/\beta=K_AA/V$.

Given $G$, the number of stays is Poisson with mean $\alpha G$. The residence time $T$, gas and wall together, then has the transform

$$\langle e^{-sT}\rangle=\left\langle e^{-G\left[s+\alpha s/(s+\beta)\right]}\right\rangle=\frac{1}{1+s\tau\left[1+\alpha/(s+\beta)\right]} .$$

For short stays I let $\beta\to\infty$ at fixed $\alpha/\beta$. The transform becomes $1/(1+s\tau_A)$, which belongs to an exponential lifetime of mean $\tau_A$. A molecule that starts on the wall brings an extra factor $\beta/(s+\beta)\to1$. The split between gas and wall stays fixed in this limit, so $P_A/P_{A0}$ equals the survival probability $e^{-t/\tau_A}$.

**Overlap.** Growth is proportional to the time that A and B molecules spend together, summed over pairs. A plateau equals entry rate times mean lifetime, so B enters at the rate $P_B/\tau_B$ in pressure units.

A B molecule entering at time $t$ finds a given A molecule present with probability $e^{-t/\tau_A}$. Exponential lifetimes have no memory, so both clocks start afresh. The pair lasts until the first of the two leaves, on average for $\mu=\tau_A\tau_B/(\tau_A+\tau_B)$. Summing over entry times,

$$h=kP_{A0}\,\frac{P_B}{\tau_B}\,\mu\int_{t_p}^{t_p+t_d}e^{-t/\tau_A}dt .$$

The integral is $\tau_Ae^{-t_p/\tau_A}(1-e^{-t_d/\tau_A})$, and $\mu/\tau_B=\tau_A/(\tau_A+\tau_B)$. The product is the same $h$. The tail of B after its dose needs no separate treatment, since it is contained in the pair lifetime.

**Pore.** I divide the depth into $N$ steps of length $L/N$. A molecule at site $j$ jumps at total rate $r$, up or down with equal chance. At the closed end, $j=0$, each jump leads to $j=1$. At $j=N$ the molecule is gone. Matching the variance $r(L/N)^2t=2Dt$ gives $r=2DN^2/L^2$. Brief sidewall stays lower the jump rate by the share of time spent in the gas, $1/(1+4K_A/d)$, so $D$ has the same meaning as in Route 1.

Let $u_j$ be the mean of $e^{-sT}$ for the exit time $T$ from site $j$. Conditioning on the first jump,

$$u_j=\frac{r}{r+s}\,\frac{u_{j+1}+u_{j-1}}{2},\qquad u_{-1}=u_1,\quad u_N=1.$$

The solution is $u_j=\cosh(j\theta)/\cosh(N\theta)$ with $\cosh\theta=1+s/r$. Its denominator is a polynomial of degree $N$ in $s$, with the $N$ distinct zeros

$$s_m=-r\left[1-\cos\frac{(2m+1)\pi}{2N}\right],\qquad m=0,\dots,N-1.$$

The exit-time distribution is thus a sum of decaying exponentials, and $m=0$ is the slowest. As $N\to\infty$,

$$-s_0=\frac{2DN^2}{L^2}\left[1-\cos\frac{\pi}{2N}\right]\to\frac{\pi^2D}{4L^2}=\frac{1}{\tau_{pore}} .$$

## Numbers for a model reactor

The volume is 1000 cm³ at 1 Torr. I assume $Q=$ 1.3 Pa m³/s, a wall area of 1600 cm², $K_A=$ 2 mm and $K_B=0$. Then $\tau=\tau_B=$ 0.103 s and $\tau_A=$ 0.135 s.

I also assume $P_{A0}=$ 2 Pa, $P_B=$ 20 Pa, $t_d=$ 0.2 s, $k=$ 0.01 nm/(s Pa²) and a tolerance $h_{max}=$ 0.001 nm per cycle. Solving $h=h_{max}$ for the purge time,

$$t_p=\tau_A\ln\left[\frac{kP_{A0}P_B\,\tau_A^2\left(1-e^{-t_d/\tau_A}\right)}{(\tau_A+\tau_B)\,h_{max}}\right],$$

which applies when the bracket exceeds 1. Here it gives 0.429 s. Had I ignored the wall and put $\tau$ for $\tau_A$, I would have purged for 0.294 s, and the parasitic growth would be 2.71 times the tolerance.

For the pore I assume $L=$ 5 µm, $d=$ 100 nm and $D_g=$ 0.1 cm²/s. With the same $K_A$ on its sidewall, $\tau_{pore}=$ 0.0811 s. Without sidewall adsorption it would be 1.01 × 10⁻⁶ s. The difference is the factor $1+4K_A/d$.

## What each route assumes

**Both routes** assume:

- a perfectly mixed chamber with constant $p$, $Q$ and temperature;
- adsorption linear in density, and $K_i$ the same over the whole wall;
- a growth rate $kP_AP_B$ with constant $k$, and no depletion of A or B by reaction;
- no B left at the start of its dose, and a purge after B long enough for the overlap to run to its end;
- a pore with constant $D$, a non-adsorbing bottom and zero density at the mouth.

**Route 1** also treats the densities as smooth functions and puts the wall in equilibrium with the gas at every instant.

**Route 2** also takes the molecules as independent, with memoryless exits and jumps. It replaces instantaneous equilibrium by the limit of many short wall stays, and it reaches continuous diffusion as the limit of small steps.